# Non-negative Tikhonov depth profiles of an oxide bilayer from photoelectron intensities

## 1. One sharp layer, and what blurs it

Let one layer of optical thickness \(T\) cover a thick substrate. Optical depth \(\tau\) is depth in units of the attenuation length \(\lambda\), and \(\mu=\cos\theta\), with \(\theta\) measured from the surface normal. Electrons travel straight, so the substrate signal divided by that of a bare substrate is

\[
y_{\rm sub}=e^{-T/\mu},\qquad T=-\mu\ln y_{\rm sub}.
\]

One angle gives the thickness if the interface is known to be sharp. Now let the substrate fraction rise linearly from 0 to 1 over a width \(w\) centred at \(m\). With \(s=1/\mu\), integration by parts turns the signal into an average over the ramp:

\[
y_{\rm sub}=\int_0^\infty f\,s\,e^{-s\tau}d\tau=\int_0^\infty f'e^{-s\tau}d\tau
=e^{-ms}\,\frac{\sinh(ws/2)}{ws/2}.
\]

The boundary terms vanish because \(f(0)=0\) and \(e^{-s\tau}\to0\). Since \(\ln(\sinh a/a)\simeq a^2/6\) for small \(a\), the apparent thickness is

\[
-\frac{\ln y_{\rm sub}}{s}\simeq m-\frac{w^2s}{24}. \tag{1}
\]

Blurring makes the layer look thinner, more so at grazing emission. If an algorithm imposes blur on sharp data, it must compensate with a larger \(m\). Equation (1) returns below as the bias of the regularised thickness.

## 2. Forward model

Let \(v_k(z)\) be the volume fraction of material \(k\): 1 for the top oxide, 2 for the lower oxide, 3 for the substrate. Assume that all lines share one attenuation length \(\lambda_k\) within a given material, that inverse attenuation lengths add by volume, and that elastic scattering is absent. Then \(d\tau=\sum_j(v_j/\lambda_j)\,dz\). A slice emits in proportion to \(v_k\,dz\,e^{-\tau/\mu}\), while pure bulk gives \(\int_0^\infty e^{-z/(\lambda_k\mu)}dz=\lambda_k\mu\). Dividing at equal angle cancels the emission strength and the instrument factor:

\[
y_k=\int_0^\infty\frac{v_k}{\lambda_k\mu}e^{-\tau/\mu}dz
=\int_0^\infty f_k(\tau)\,e^{-\tau/\mu}\frac{d\tau}{\mu},\qquad
f_k=\frac{v_k/\lambda_k}{\sum_j v_j/\lambda_j}.
\]

Hence \(f_k\ge0\) and \(\sum_kf_k=1\) (closure). Since \(v_k\,dz=\lambda_kf_k\,d\tau\), the thickness is

\[
d_k=\int v_k\,dz=\lambda_k\int f_k\,d\tau .
\]

Different attenuation lengths in the layers therefore cost nothing: invert in \(\tau\), then convert each material with its own \(\lambda_k\). For a sharp bilayer, integrating over each layer gives

\[
y_1=1-e^{-T_1/\mu},\quad y_2=e^{-T_1/\mu}-e^{-(T_1+T_2)/\mu},\quad y_3=e^{-(T_1+T_2)/\mu}.
\]

**Discretisation.** Use \(N\) cells of width \(h\), constant \(f_k\) in each, and pure substrate below. Integrating \(e^{-\tau/\mu}/\mu\) over cell \(i\) gives

\[
K_{ai}=e^{-\tau_i/\mu_a}-e^{-\tau_{i+1}/\mu_a}.
\]

The region below the grid adds \(e^{-\tau_{\max}/\mu_a}\) to \(y_3\), a known term that is subtracted from the data.

## 3. The regularised problem

Stack the \(3N\) fractions in \(x\). Divide each row of the kernel and each datum by its standard deviation \(\sigma=\sqrt{y/N_0}\), where \(N_0\) is the count for pure bulk. This gives \(A\) and \(b\). Minimise

\[
J=R+\alpha^2E,\qquad R=\|Ax-b\|^2,\qquad E=\|Lx+\ell\|^2,
\]

subject to \(x\ge0\) and \(Cx=\mathbf 1\), where \(C\) sums the three fractions in each cell. The rows of \(L\) are \((f_{k,i+1}-f_{k,i})/\sqrt h\), so \(E\) approximates \(\sum_k\int(f_k')^2d\tau\). The last row for each material joins the last cell to the substrate value \((0,0,1)\), which puts the constant \(1/\sqrt h\) into \(\ell\).

If \(Lx=0\), the last cell vanishes and then, difference by difference, every other cell does too. So \(P=L^TL\) is positive definite and \(J\) is strictly convex for \(\alpha>0\). The feasible set is closed and bounded, so exactly one minimiser exists.

A sharp interface has infinite \(E\) in the continuum. On a grid, a full step between neighbouring cells changes two fractions by 1 and costs \(2/h\). The penalty thus always prefers a blurred interface, and interface widths obtained this way are not measured widths.

**Optimality.** With \(G=A^TA\) and \(c=A^Tb\), half the gradient of \(J\) is

\[
\tfrac12\nabla J=(G+\alpha^2P)x-c+\alpha^2L^T\ell .
\]

At the minimum there are multipliers \(\nu\) for which \(\tfrac12\nabla J+C^T\nu\) is zero on positive components and non-negative on zero components.

**A certificate.** Let \(\gamma=\nabla J(x)\) at any feasible \(x\). Convexity gives \(J(x')\ge J(x)+\gamma\cdot(x'-x)\). The smallest value of \(\gamma\cdot x'\) over feasible \(x'\) puts all weight, in each cell, on the material with the lowest gradient. Therefore

\[
J(x)-J_{\min}\le\sum_i\Big(\sum_kx_{ki}\gamma_{ki}-\min_k\gamma_{ki}\Big). \tag{2}
\]

This bound uses neither \(\nu\) nor the history of the iteration, so it tests any solver.

## 4. The L-curve

Let \(x_1,x_2\) minimise \(J\) for \(\alpha_1<\alpha_2\). Each is at least as good as the other for its own \(\alpha\):

\[
R_1+\alpha_1^2E_1\le R_2+\alpha_1^2E_2,\qquad R_2+\alpha_2^2E_2\le R_1+\alpha_2^2E_1 .
\]

Rearranged,

\[
\alpha_1^2(E_1-E_2)\le R_2-R_1\le\alpha_2^2(E_1-E_2). \tag{3}
\]

The outer terms require \((\alpha_2^2-\alpha_1^2)(E_1-E_2)\ge0\), so \(E\) cannot rise with \(\alpha\), and then \(R\) cannot fall. For neighbouring values (3) becomes \(dR=-\alpha^2dE\).

Define \(q=\alpha^2E/R\) and \(g=-d\ln E/d\ln\alpha\). Then

\[
\frac{d\ln R}{d\ln\alpha}=-\frac{\alpha^2}{R}\frac{dE}{d\ln\alpha}=qg,\qquad
\frac{d\ln E}{d\ln R}=-\frac1q .
\]

The corner is taken at log-log slope \(-1\), that is \(q=1\) crossed upwards. There \(d\ln(RE)/d\ln\alpha=g(q-1)\) changes from negative to positive, so the product \(RE\) has a local minimum. The choice ignores the absolute noise level: multiplying all \(\sigma\) by a common factor \(r\) divides \(R\) by \(r^2\), the same profile then belongs to \(\alpha/r\), and \(q\) is unchanged. That helps when the noise scale is unknown and discards information when it is known.

**Why not maximum curvature?** Put \(u=\frac12\ln R\), \(v=\frac12\ln E\), and let a prime on \(u\), \(v\), \(q\) and \(x\) mean \(d/d\ln\alpha\). Then \(u'=qg/2\) and \(v'=-g/2\). The tangent angle is \(-\arctan(1/q)\), with derivative \(q'/(1+q^2)\), and the speed along the curve is \((g/2)\sqrt{1+q^2}\). From the definition of \(q\), \(q'/q=2-g-qg\). Dividing angle rate by speed,

\[
\kappa=\frac{2q\,(2/g-1-q)}{(1+q^2)^{3/2}} . \tag{4}
\]

For small, slowly varying \(g\), \(\kappa\propto q(1+q^2)^{-3/2}\). Its derivative vanishes when \(1+q^2=3q^2\), so \(q=1/\sqrt2\), close to the slope rule. Under sign constraints, however, \(g\) can jump whenever a component reaches or leaves zero, while \(x\), and with it \(q\), stays continuous. Curvature then jumps as well.

**Two limits.** As \(\alpha\to\infty\), \(E\to0\) and the profile becomes pure substrate: the film disappears. As \(\alpha\to0\), \(E\) stays bounded, because the squared change between neighbouring cells, summed over materials, is at most 2, so \(E\le2N/h\). The steep arm of the L-curve therefore has an end.

**Sensitivity.** On a fixed set \(F\) of positive components, differentiate the optimality condition with respect to \(\ln\alpha\), using \(d\alpha^2/d\ln\alpha=2\alpha^2\):

\[
\big[(G+\alpha^2P)x'+C^T\nu'\big]_F=-2\alpha^2\big[L^T(Lx+\ell)\big]_F,\qquad Cx'=0, \tag{5}
\]

with \(x'=0\) outside \(F\). Then \(d_k'=\lambda_kh\sum_ix'_{ki}\). One extra linear solve gives the local dependence of every thickness on the smoothing.

## 5. Pseudocode, cost and stability

```
SOLVE(alpha, x):            # x feasible; default 1/3 everywhere
  F = {components with x > 0}
  repeat
    p, nu = minimiser of J on F with Cx = 1, signs ignored
    if some p < 0:
       move from x towards p until the first component hits 0
       fix that component at 0 and remove it from F
    else:
       x = p;  m = half-gradient + C^T nu
       if m >= -tol on fixed components: return x
       put the component with the most negative m into F

CORNER:
  raise ln(alpha) in steps, starting each solve from the last x,
  until q = alpha^2 E/R exceeds 1; find the root of ln(q) there
  return alpha, x, bound (2), R/number of data, derivative (5)
```

Each inner step solves a dense symmetric indefinite system of at most \(4N\) unknowns: \(3N\) fractions and \(N\) multipliers. With \(N=40\) that is 160 unknowns, about \(\tfrac23\,160^3\approx3\times10^6\) operations by elimination. Starting from the neighbouring solution saves steps when few components change status. There is no useful general bound on the number of steps, so cap it and report failure.

Scale the closure rows to the mean diagonal of \(G+\alpha^2P\). Set the tolerance on \(m\) relative to the largest linear term, not to 1, because weighted data make gradients large. Very small \(\alpha\) leaves the matrix nearly singular, so the scan needs a lower end.

## 6. Worked example

The synthetic film is 1.5 nm of hafnium oxide on 1.2 nm of silicon oxide on silicon. The attenuation lengths 2.0, 3.3 and 3.0 nm are rough typical values. Thus \(T_1=1.5/2.0=0.75\) and \(T_2=1.2/3.3=0.364\). There are 14 angles from 0° to 65°, three lines, hence 42 data, with Poisson noise and \(N_0=40000\). The grid has 40 cells up to \(\tau=2.4\), so \(h=0.06\).

Assuming sharp layers, the noisy normal-emission data alone give \(T_1=-\ln(1-0.5289)=0.753\), or 1.505 nm, and \(T_1+T_2=-\ln0.3276=1.116\), leaving \(0.363\times3.3=1.20\) nm of silicon oxide. A sharp-layer fit to all data gives \(1.501\pm0.003\) and \(1.198\pm0.004\) nm. If the layers are known to be sharp, this fit is the better tool. Regularisation is for the case where the shape is not assumed.

**How much the data know.** For the hafnium line, the kernel acting on profiles normalised to \(\int f^2d\tau=1\) has singular values 760, 100, 10, 0.72, 0.034 in noise units. Three components stand above the noise for this line. The two silicon lines are weaker and have smaller absolute noise, so their fourth values, 1.7 and 1.5, lie just above 1. Only three or four components per profile are thus measured, and the rest must come from constraints and smoothing.

**Tests of the scheme.** Direct integration over physical depth agrees with the sharp-layer formula to \(1.3\times10^{-6}\). For a film with both interfaces graded over a logistic length of 0.2 nm, it agrees with the cell kernel to \(3\times10^{-4}\), below the noise of about \(10^{-3}\) or more per datum. Over 41 values of \(\alpha\) from 0.03 to 300, bound (2) stays below \(10^{-12}\) of \(J\), and (3) holds for every neighbouring pair to within a numerical tolerance of \(10^{-5}J\). At the corner, (5) matches finite differences to \(2\times10^{-7}\) relative, and (4) gives 0.9173 against 0.9172.

**The corner oversmooths.** The slope rule selects \(\alpha=4.10\), where \(R=80.2\) and \(E=4.77\); indeed \(4.10^2\times4.77/80.2=1.00\). Halving the cell width moves the corner to \(\alpha=4.15\) and \(R=81.3\), and the thicknesses by about 0.001 nm or less. But the true profile should give \(R\) near 42, with standard deviation about \(\sqrt{2\times42}=9.2\) for nearly Gaussian noise. The corner lies four standard deviations above. At this point \(dR/d\ln\alpha=qgR=0.607\times80.2\approx49\): the misfit is already climbing steeply.

The table varies \(\alpha\) around the corner with the data held fixed. The error is the root-mean-square deviation of the fractions from the true ones.

| \(\alpha\)/corner | \(R/42\) | HfO₂ (nm) | SiO₂ (nm) | peak SiO₂ | error |
|---|---|---|---|---|---|
| 0.1 | 0.995 | 1.507 | 1.192 | 1.00 | 0.041 |
| 0.3 | 1.13 | 1.516 | 1.192 | 0.94 | 0.083 |
| 1 | 1.91 | 1.542 | 1.207 | 0.64 | 0.146 |
| 3 | 4.78 | 1.593 | 1.257 | 0.42 | 0.197 |
| 10 | 18.9 | 1.739 | 1.336 | 0.28 | 0.250 |

Lowering \(\alpha\) tenfold from the corner changes the thicknesses by 0.035 and 0.015 nm, but raises the peak silicon-oxide fraction from 0.64 to 1.00. Thickness is an integral and tolerates blur; composition at a given depth does not. Raising \(\alpha\) tenfold spoils both.

Equation (5) gives slopes of 0.032 and 0.014 nm per unit of \(\ln\alpha\). For a factor of 3 they predict shifts of 0.035 and 0.015 nm, while the table shows 0.051 and 0.050. The local derivative warns of sensitivity but does not replace a scan.

**Bias against noise.** Noiseless data at the same \(\alpha\) give 1.543 and 1.234 nm, biases of \(+0.043\) and \(+0.034\) nm. Over 24 noise draws, each with its own corner (\(\alpha\) from 2.6 to 5.2), the results are \(1.541\pm0.005\) and \(1.236\pm0.013\) nm, the spreads being standard deviations of single draws. Bias exceeds scatter in both layers. The good value 1.207 nm in the table is thus partly luck: noise happened to offset the bias.

Equation (1) gives the right sign and order of size. At the corner the hafnium-oxide fraction falls from 0.853 to 0.436 over \(\Delta\tau=0.24\), so \(w\approx0.24/0.417\approx0.6\). The required shift \(w^2s/24\) runs from 0.015 at normal emission to 0.036 at 65°, where \(s=2.37\). The noiseless bias of the top layer, \(0.043/2.0=0.022\), lies between. At the lower interface the substrate fraction rises from 0.379 to 0.766 over the same \(\Delta\tau\), so the steep part gives \(w\approx0.6\) there too, but the tails make the effective width larger: a linear ramp with the same variance as the noiseless substrate profile has \(w\approx0.76\), for which the shift runs from 0.024 to 0.057. The total oxide is too thick by \(0.022+0.034/3.3=0.032\), within that range.

**Why weak smoothing does well here.** The best \(\alpha\) for the known profile is 0.03, the lower end of the scan, so the true optimum may be lower still. A property of sharp films, shown here for noise-free data, may contribute. Let \(f_0\) be a substrate fraction with a sharp edge at \(T\), and let another \(f\) with \(0\le f\le1\) give the same signal at \(s_1\). Then \(f-f_0\) is non-negative above the edge, non-positive below it, and has zero integral against \(e^{-s_1\tau}\). For \(s_2>s_1\) the extra factor \(e^{-(s_2-s_1)\tau}\) weights the shallow, non-negative part more, so

\[
\int(f-f_0)\,e^{-s_2\tau}d\tau\ge0,
\]

with equality only for \(f=f_0\). Two noise-free angles and the bounds \(0\le f\le1\) thus fix a sharp edge. A graded profile has no such protection, and this example does not justify very small \(\alpha\) for one.

The constraints matter at the corner too: with closure but no sign constraint, the lowest fraction there is \(-0.089\).

**Curvature as a selector.** The largest curvature on the scan, 2.58, occurs at \(\alpha=0.24\), far from the slope point. For this film it happens to be a better choice, but its position rests on a quantity that jumps, and the scan is too coarse to fix the peak: one ten times finer finds 4.5 at \(\alpha=0.29\). At \(\alpha=5.087\), where the set of zero components changes, \(\kappa\) drops from 0.896 to 0.705 while \(q\) changes by less than one part in \(10^4\).

## 7. What the model leaves out

Each row below alters noiseless data and inverts them at fixed \(\alpha=4.10\) and fixed weights. Shifts are relative to the unaltered noiseless result. The misfit \(R/42\) is the whole misfit, including that caused by smoothing; for the unaltered data it is 0.65.

| Effect | HfO₂ (nm) | SiO₂ (nm) | \(R/42\) |
|---|---|---|---|
| elastic scattering | +0.008 | +0.113 | 0.12 |
| unequal line energies | −0.033 | +0.004 | 4.5 |
| 0.3 nm carbon | 0.000 | −0.004 | 172 |
| forward focusing | −0.015 | −0.014 | 6.1 |

For elastic scattering, let \(\phi(t)\) be the escape signal towards \(\mu\) from isotropic emission at depth \(t\), in total mean free paths. The electron escapes directly, or collides at \(t'\), survives with probability \(\omega\) and starts afresh:

\[
\phi(t)=e^{-t/\mu}+\frac{\omega}{2}\int_0^\infty E_1(|t-t'|)\,\phi(t')\,dt',
\]

where \(E_1\) is the exponential integral. The surface value must equal Chandrasekhar's \(H(\mu)\), and does so to \(4\times10^{-5}\). With a rough \(\omega=0.2\), and the depth scale calibrated on the substrate signal at normal emission, the apparent oxide depth at 65° is 6.5% too small. By (1), blur has the same signature. The inversion can therefore absorb scattering as interface width and extra thickness. The misfit gives no alarm: it falls below that of the unaltered data. This model uses isotropic scattering and one \(\omega\) for all layers, although a heavy-element oxide scatters more strongly than silicon. With \(\omega=0.35\) throughout, the apparent depth is 12% too small and the shifts grow to \(+0.04\) and \(+0.18\) nm, so the row gives an order of size only.

The other rows do raise the misfit. The line-energy row makes the attenuation length 4.6% longer for the hafnium line than for silicon. Carbon, with an assumed attenuation length of 3.5 nm, weakens all lines by a common factor at each angle; that violates closure but preserves intensity ratios. The focusing row is a crude model: 10% more substrate signal at 0°, 45° and 55°.

**Beside real gate stacks.** Hafnium oxide of one to a few nanometres over a thin silicon-oxide interlayer is a real gate-stack geometry. The 1.2 nm interlayer is on the thick side for advanced devices, and a thinner one would be harder to resolve. Real samples break the assumption of known attenuation lengths: a 10% error moves the results by 0.15 and 0.12 nm, more than the smoothing bias. They also carry carbon and have crystalline substrates, as sized above. Roughness and errors in separating the silicon-oxide and silicon lines are not included.

## 8. Failure modes and practice

- **Misfit too high at the corner.** If the noise is known and the forward model trusted, lower \(\alpha\) until \(R\) is near the number of data or stops falling. Here \(\alpha\approx0.41\), the first row of the sensitivity table, is one such value, but \(R\) is nearly flat at small \(\alpha\) and does not fix it sharply. Noise alone can keep \(R\) somewhat above the number of data. Suspect the model or the calibration if \(R\) stays several standard deviations above it at small \(\alpha\). A low \(R\) does not clear the model: the noiseless elastic-scattering data of Section 7 are fitted at \(\alpha=0.41\) with \(R/42=0.002\), yet give 1.526 and 1.269 nm.
- **No crossing, or several.** Extend the scan, then report the range of profiles instead of one choice. The example has one crossing up to \(\alpha=300\), the end of the scan. At much larger \(\alpha\) the departure from pure substrate shrinks as \(\alpha^{-2}\), so \(E\) falls as \(\alpha^{-4}\) while \(R\) tends to a constant. Then \(q\to0\), and the downward crossing this implies is not a corner.
- **Grid too shallow.** Oxide below \(\tau_{\max}\) is excluded by assumption. Enlarge \(\tau_{\max}\) and check that the fractions reach pure substrate well before it.
- **Blur read as intermixing.** Here a sharp film yields \(w\approx0.6\) in optical depth at the corner. Invert synthetic sharp data at the same \(\alpha\) before claiming a graded interface. A recovered width close to that of the sharp case does not prove the interface sharp either, since moderate grading can give nearly the same width.

Report thicknesses with their change over at least a factor of ten in \(\alpha\), and state the attenuation-length uncertainty separately, since no choice of smoothing reduces it. Every fifth point of the scan is listed in the numerical output below.

## Calculated quantities

```
Attenuation lengths HfO2, SiO2, Si (nm): [2.  3.3 3. ]
True thickness HfO2, SiO2 (nm): [1.5 1.2]  optical: [0.75   0.3636]
Angles 0 to 65 deg, data 42, bulk counts 40000
Grid: 40 cells, optical depth 2.4, cell 0.060
Intensities at 0 deg, clean [0.5276 0.144  0.3284] noisy [0.5289 0.1433 0.3276]
Intensities at 65 deg, clean [0.8305 0.0978 0.0717] noisy [0.833  0.0976 0.0675]
Forward-model error: sharp 1.3e-06, graded 3.0e-04
Singular values, Hf line, noise units: 7.6e+02 1e+02 10 0.72 0.034 0.0011
Largest relative optimality gap on scan: 8.1e-13
L-curve: alpha, R, E, q, curvature
     0.030     41.23   29.776    0.0007    0.005
     0.095     41.23   27.401    0.0060    0.682
     0.300     41.31   25.600    0.0558    0.300
     0.949     45.12   13.133    0.2620    0.617
     3.000     67.52    5.805    0.7738    0.731
     9.487    155.32    2.876    1.6663    0.310
    30.000    550.74    1.567    2.5602    0.305
    94.868   2643.64    0.913    3.1088    0.185
   300.000   7769.51    0.724    8.3830    0.115
Crossings of q = 1 on scan: 1
Corner: alpha 4.100, R 80.22, E 4.773, R/data 1.910
Corner: g 0.607, curvature 0.917
Largest curvature on scan 2.581 at alpha 0.238
Curvature check at alpha 4.100: formula 0.9173, numeric 0.9172
Sensitivity formula, relative error: 2.4e-07
Active-set change at alpha 5.087: curvature 0.896 to 0.705
No sign constraint: lowest fraction at corner -0.089
E at alpha 0.03: with sign constraint 29.78, without 39.81
Profile at corner: optical depth, HfO2, SiO2, Si | true
  0.09  1.000 0.000 0.000 | 1.00 0.00 0.00
  0.33  1.000 0.000 0.000 | 1.00 0.00 0.00
  0.57  0.853 0.147 0.000 | 1.00 0.00 0.00
  0.81  0.436 0.564 0.000 | 0.00 1.00 0.00
  1.05  0.046 0.576 0.379 | 0.00 1.00 0.00
  1.29  0.000 0.234 0.766 | 0.00 0.00 1.00
  1.53  0.000 0.014 0.986 | 0.00 0.00 1.00
  1.77  0.000 0.000 1.000 | 0.00 0.00 1.00
  2.01  0.000 0.000 1.000 | 0.00 0.00 1.00
d(thickness)/d ln alpha (nm): HfO2 0.0321, SiO2 0.0141
alpha/corner, R/data, HfO2 nm, SiO2 nm, peak SiO2, rms error
   0.1   0.995 1.507 1.192 1.000 0.0409
   0.3   1.134 1.516 1.192 0.935 0.0827
   1.0   1.910 1.542 1.207 0.637 0.1458
   3.0   4.775 1.593 1.257 0.420 0.1971
  10.0  18.911 1.739 1.336 0.278 0.2496
Best alpha for known profile (scan): 0.030, rms 0.0125
Sharp fit (nm): HfO2 1.5012 +- 0.0027, SiO2 1.1977 +- 0.0044
24 noise draws (nm): HfO2 1.541 +- 0.005, SiO2 1.236 +- 0.013
24 noise draws: corner alpha from 2.57 to 5.21
Noiseless data at corner alpha (nm): HfO2 1.543, SiO2 1.234
Albedo 0.2: H-function error 3.9e-05, apparent/true depth at 65 deg 0.9346
Attenuation-length ratio Hf 4f to Si 2p: 1.0463
Neglected effect: shift HfO2 nm, SiO2 nm, added R/data
  elastic scattering: +0.008 +0.113 0.12
  unequal line energies: -0.033 +0.004 4.54
  0.3 nm carbon: -0.000 -0.004 171.98
  10% forward focusing: -0.015 -0.014 6.13
  10% attenuation length: 0.154 0.121
```
